# Buckled versus antiferromagnetic dimer in the Hubbard–Holstein model

In Hartree–Fock, two electrons on a surface dimer can break its symmetry in two ways: they can gather on one atom, which buckles the dimer, or put opposite spins on the two atoms. This page derives when Hartree–Fock chooses each pattern, and what the full two-electron ground state does instead.

## Model and conventions

Atoms 1 and 2 carry one dangling-bond orbital each, and the two orbitals are orthonormal. They share two electrons. The Hamiltonian is

$$
H=-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+\text{h.c.}\right)+U\left(n_{1\uparrow}n_{1\downarrow}+n_{2\uparrow}n_{2\downarrow}\right)-\alpha x\,(n_1-n_2)+\tfrac12Kx^2 .
$$

The premises are:

- $U\ge 0$ and $K>0$. Replacing $c_{2\sigma}$ by $-c_{2\sigma}$ reverses the sign of $t$ and changes nothing else, so $t>0$ is taken; for either sign, read $t$ as $|t|$.
- $x$ is the height of atom 1 minus that of atom 2. It is a classical coordinate without kinetic energy, and it takes the value that minimises the total energy.
- For $\alpha>0$, raising an atom lowers its orbital energy.

This is the Holstein coupling with one oscillator per site. If the site terms are $-g(x_1n_1+x_2n_2)+\tfrac12k(x_1^2+x_2^2)$, then $x=x_1-x_2$ enters with $\alpha=g/2$ and $K=k/2$. The sum $x_1+x_2$ couples to the fixed number $n_1+n_2=2$ and adds a constant, which is dropped.

Two abbreviations are used throughout:

$$
\lambda=\frac{4\alpha^2}{K},\qquad f=\alpha x .
$$

The elastic energy is then $\tfrac12Kx^2=2f^2/\lambda$.

## Hartree–Fock

**Energy of a determinant.** Put one electron of each spin in an orbital $(\cos\theta_\sigma,\sin\theta_\sigma)$ with $0\le\theta_\sigma\le\pi/2$. A relative phase $\varphi$ between the two amplitudes would multiply the hopping energy by $\cos\varphi$ and leave the densities alone, so real non-negative amplitudes give the lowest energy.

With $u_\sigma=\cos2\theta_\sigma$, the occupations are $n_{1\sigma}=(1+u_\sigma)/2$ and $n_{2\sigma}=(1-u_\sigma)/2$. Hence

$$
E=-t\sum_\sigma\sqrt{1-u_\sigma^2}+\frac U2(1+u_\uparrow u_\downarrow)-\alpha x(u_\uparrow+u_\downarrow)+\frac12Kx^2 .
$$

Define $p=(u_\uparrow+u_\downarrow)/2$ and $s=(u_\uparrow-u_\downarrow)/2$. The charge difference is $n_1-n_2=2p$, and $s\neq0$ means opposite spin polarisation on the two atoms. Minimising over $x$ gives $x=2\alpha p/K$. Since $u_\uparrow u_\downarrow=p^2-s^2$,

$$
E=-t\sum_\sigma\sqrt{1-u_\sigma^2}+\frac U2+\frac{U-\lambda}{2}p^2-\frac U2s^2 .
$$

**Local instabilities.** To second order, $-t\sum_\sigma\sqrt{1-u_\sigma^2}=-2t+t(p^2+s^2)$, so

$$
E\simeq\frac U2-2t+\frac{2t+U-\lambda}{2}\,p^2+\frac{2t-U}{2}\,s^2 .
$$

The symmetric determinant is therefore unstable

- towards spin polarisation if $U>2t$,
- towards buckling if $U-4\alpha^2/K<-2t$.

**Which pattern is lowest.** Both conditions can hold together, so the energies must be compared. The function $\sqrt{1-z}$ is concave and $(u_\uparrow^2+u_\downarrow^2)/2=p^2+s^2$. With $r^2=p^2+s^2$ and $G=\max(U,\lambda-U)$,

$$
E\ \ge\ \frac U2-2t\sqrt{1-r^2}-\frac G2r^2 .
$$

Equality is reached with $s=0$ if $G=\lambda-U$, and with $p=0$ if $G=U$. In terms of $q=\sqrt{1-r^2}$ the bound is $\tfrac U2-\tfrac G2-2tq+\tfrac G2q^2$. For $G\le2t$ its minimum on $0\le q\le1$ lies at $q=1$, the symmetric dimer. For $G>2t$ it lies at $q=2t/G$, where

$$
E_{\rm HF}=\frac U2-\frac G2-\frac{2t^2}{G},\qquad r=\sqrt{1-\left(\frac{2t}{G}\right)^2}.
$$

The lowest determinant is thus buckled when

$$
\lambda>\lambda_{\rm HF}=\max(2t+U,\;2U),
$$

and antiferromagnetic when $U>2t$ and $\lambda<2U$.

**Spin of the antiferromagnetic determinant.** With $u_\uparrow=-u_\downarrow=s$, its amplitudes on $c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle$ and $c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle$ are $(1+s)/2$ and $(1-s)/2$. The triplet is the normalised difference of these two states, so it has weight $s^2/2$. The determinant mixes singlet and triplet.

## Full two-electron ground state

**Matrix.** A triplet has one electron on each atom. The Pauli principle blocks its hopping, and its electronic energy is 0 for every $x$. The singlets are spanned by $|11\rangle$ and $|22\rangle$, with both electrons on one atom, and the covalent singlet $|S\rangle=(c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}+c^\dagger_{2\uparrow}c^\dagger_{1\downarrow})|0\rangle/\sqrt2$. In this order the electronic Hamiltonian is

$$
M=\begin{pmatrix}U-2f&0&-\sqrt2\,t\\0&U+2f&-\sqrt2\,t\\-\sqrt2\,t&-\sqrt2\,t&0\end{pmatrix}.
$$

**Symmetric dimer.** At $f=0$ the state $|+\rangle=(|11\rangle+|22\rangle)/\sqrt2$ couples to $|S\rangle$ with element $-2t$, while $|-\rangle=(|11\rangle-|22\rangle)/\sqrt2$ decouples at energy $U$. The lower root of $E^2-UE-4t^2=0$ is

$$
E_0=\frac{U-\sqrt{U^2+16t^2}}2<0 .
$$

For $f\neq0$ the $f=0$ ground state still has expectation value $E_0$, because its mean $n_1-n_2$ vanishes. By the variational principle the lowest singlet then lies at or below $E_0$, hence below the triplets. The ground state is a singlet for every $U\ge0$ and every $x$, and neither atom has a net spin.

Three positive energies shorten what follows:

$$
D=\sqrt{U^2+16t^2},\qquad \varepsilon=-E_0=\frac{D-U}2,\qquad \omega=\frac{D+U}2 .
$$

They obey $\varepsilon\omega=4t^2$, $\omega-\varepsilon=U$ and $\omega+\varepsilon=D$. As $U$ grows, $D$ and $\omega$ rise, and $\varepsilon=4t^2/\omega$ falls.

**Charge susceptibility.** Define $\chi=d\langle n_1-n_2\rangle/df$ at $f=0$, so that the electronic energy is $E_0-\tfrac12\chi f^2$ to second order. The first row of the eigenvalue equation gives the amplitude ratio of $|+\rangle$ to $|S\rangle$ as $\varepsilon/2t$. The weight of $|+\rangle$ is then $\varepsilon^2/(\varepsilon^2+4t^2)=\varepsilon/D$. The perturbation $-f(n_1-n_2)$ annihilates $|S\rangle$ and takes $|+\rangle$ to $-2f|-\rangle$, which lies $U+\varepsilon=\omega$ above the ground state. Second-order perturbation theory gives $-4f^2\varepsilon/(D\omega)$, so

$$
\chi=\frac{8\varepsilon}{D\,\omega},\qquad \chi(U=0)=\frac2t .
$$

The numerator falls and the denominator rises with $U$. Every $U>0$ therefore gives a smaller charge susceptibility than $U=0$.

## Buckling threshold of the full ground state

The susceptibility tests small $x$; the following argument covers all $x$. The symmetric dimer has the lowest total energy if, for every $f\ne0$, the lowest eigenvalue of $M$ lies above $-y$, where

$$
y=\varepsilon+\frac{2f^2}{\lambda}.
$$

This requires $M+y$ to be positive definite. Expanding the determinant,

$$
\det(M+y)=y\left[(U+y)^2-4f^2\right]-4t^2(U+y).
$$

If it is positive, then $(U+y)^2>4f^2$, so the upper-left $1\times1$ and $2\times2$ minors are positive too, and Sylvester's criterion applies. If it is negative, $M$ has an eigenvalue below $-y$, and a buckled geometry wins. Insert $4f^2=2\lambda(y-\varepsilon)$ and $y^2+Uy-4t^2=(y-\varepsilon)(y+\omega)$:

$$
\det(M+y)=(y-\varepsilon)\left[(y+U)(y+\omega)-2\lambda y\right].
$$

Since $y>\varepsilon$, the dimer buckles for $\lambda>\lambda_c$ and stays symmetric for $\lambda<\lambda_c$, with

$$
\lambda_c=\min_{y\ge\varepsilon}\frac{(y+U)(y+\omega)}{2y}.
$$

The function equals $\tfrac12(y+U+\omega+U\omega/y)$. For $U>0$ it is smallest at $y=\sqrt{U\omega}$, if that point is allowed; otherwise the end point $y=\varepsilon$ counts:

$$
\lambda_c=\begin{cases}\dfrac{U+\omega}2+\sqrt{U\omega}, & \sqrt{U\omega}\ge\varepsilon,\\[2ex]\dfrac{D\omega}{2\varepsilon}=\dfrac4\chi, & \sqrt{U\omega}<\varepsilon.\end{cases}
$$

At $U=0$ the second line gives $\lambda_c=2t$, equal to $\lambda_{\rm HF}$.

**Comparison with Hartree–Fock.** For $U>0$ and $y\ge\varepsilon$, the relations among $\varepsilon$, $\omega$ and $U$ give

$$
(y+U)(y+\omega)-2y(2t+U)=(y-2t)^2+\varepsilon(y-\varepsilon)+U^2>0 .
$$

Hence $\lambda_c>2t+U$. Also, $\omega>U$ gives $(y+U)(y+\omega)-4Uy>(y-U)^2\ge0$, hence $\lambda_c>2U$. Together,

$$
\boxed{\;\lambda_c>\lambda_{\rm HF}\quad\text{for every }U>0\;}
$$

Correlation, meaning what the full ground state contains beyond the best determinant, opposes buckling. For $\lambda_{\rm HF}<\lambda<\lambda_c$ Hartree–Fock buckles a dimer whose full ground state is symmetric.

## Illustration: the Si₉H₁₂ single-dimer cluster

The cluster has 48 valence electrons. Its 11 Si–Si and 12 Si–H bonds take 46 of them, which leaves two for the dangling bonds of the dimer. These two are described by the model above, with the rest of the cluster represented by $K$. All four parameters are assumed, so the results belong to the model:

| Parameter | Assumed value |
|---|---|
| $t$ | 0.5 eV |
| $U$ | 1.2 eV |
| $\alpha$ | 1.4 eV/Å |
| $K$ | 3 eV/Å² |

**Hartree–Fock.** The coupling is $\lambda=$ 2.61 eV. Here $2U$ exceeds $2t+U$, so $\lambda_{\rm HF}=2U=$ 2.40 eV, and the lowest determinant is buckled. It has $G=\lambda-U=$ 1.41 eV, a charge difference $2p=$ 1.41 and a height difference $x=$ 0.660 Å. The total energies of the three determinants are:

| Determinant | Energy (eV) |
|---|---|
| symmetric, $U/2-2t$ | −0.400 |
| antiferromagnetic, $-2t^2/U$ | −0.417 |
| buckled | −0.460 |

**Full ground state.** The auxiliary energies are $D=$ 2.33 eV, $\varepsilon=$ 0.566 eV and $\omega=$ 1.77 eV. Since $\sqrt{U\omega}=$ 1.46 eV exceeds $\varepsilon$, the first line for the threshold applies, and $\lambda_c=$ 2.94 eV. This is larger than $\lambda$, so the dimer stays symmetric, a singlet with $E_0=$ −0.566 eV. Imposing the Hartree–Fock height difference on the full problem raises the total energy by 0.0809 eV.

The charge susceptibility is 1.10 eV⁻¹, against 4.00 eV⁻¹ for the same dimer at $U=0$. With these parameters, the buckling predicted by Hartree–Fock is absent from the full ground state.